\section*{Shallow and deep minima of a defect state from a scaling energy, part 1}

(Sections cited here and not found follow in the second part.)

\section{The scaling energy and the conditions for two minima}

Q: A donor in a semiconductor is supposed to hold its electron either in a wide orbit or in a tight one. You want to describe both with a single number that measures how localized the electron is. What is that number, and what stays fixed while it varies?

A: The electron has an isotropic effective mass $m$, in units of the free-electron mass, and it moves near a unit positive centre in a medium of relative permittivity $\varepsilon$. Energies are measured from the band edge. In the algebra I use atomic units, so $\hbar$, the free-electron mass, the elementary charge and $4\pi\varepsilon_0$ are all one. The trial state is
\begin{equation}
\psi(r)=\sqrt{\frac{\alpha^3}{\pi}}\,e^{-\alpha r}.
\end{equation}
The inverse radius $\alpha$ is the one thing that varies. The norm stays at one, because $\int_0^\infty r^2e^{-2\alpha r}\,dr=2/(2\alpha)^3$ and therefore
\begin{equation}
\int|\psi|^2d^3r=4\pi\,\frac{\alpha^3}{\pi}\,\frac{2}{(2\alpha)^3}=1 .
\end{equation}

Q: Then show me how each energy depends on $\alpha$, with its factor.

A: The gradient of $\psi$ has magnitude $\alpha\psi$, so the kinetic energy is
\begin{equation}
\frac{1}{2m}\int|\nabla\psi|^2d^3r=\frac{\alpha^2}{2m}.
\end{equation}
For the Coulomb attraction one power of $r$ is lost from the volume element, and $\int_0^\infty re^{-2\alpha r}dr=1/(4\alpha^2)$:
\begin{equation}
-\frac1\varepsilon\int\frac{|\psi|^2}{r}d^3r
=-\frac1\varepsilon\,4\alpha^3\,\frac{1}{4\alpha^2}=-\frac{\alpha}{\varepsilon}.
\end{equation}
The defect also has a short-range attraction. If its range is small compared with $1/\alpha$, it acts as a contact potential $-W\delta(\mathbf r)$, whose energy is
\begin{equation}
-W|\psi(0)|^2=-\frac{W\alpha^3}{\pi}.
\end{equation}

Q: That last term is a property of the defect. Where does the lattice enter?

A: It enters by moving when the electron is there. Divide the crystal into cells of volume $\Omega_c$, let $n_i$ be the probability of finding the electron in cell $i$, and give each cell one local displacement $q_i$ with spring constant $K$ and force $F$ per unit occupation. The lattice part of the energy is
\begin{equation}
\sum_i\left(\tfrac12Kq_i^2-Fq_in_i\right).
\end{equation}
I treat the lattice classically and let it settle for a given electron density. The derivative with respect to $q_i$ vanishes at $q_i=Fn_i/K$. Inserting this gives
\begin{equation}
\sum_i\left(\frac{F^2n_i^2}{2K}-\frac{F^2n_i^2}{K}\right)=-R\sum_in_i^2,
\qquad R=\frac{F^2}{2K}.
\end{equation}
The first term is the strain energy, $+R\sum n_i^2$. The coupling gains twice that amount. For a smooth state $n_i\simeq\Omega_c|\psi|^2$, and the sum becomes an integral divided by $\Omega_c$:
\begin{equation}
-R\sum_in_i^2\simeq-R\,\Omega_c\int|\psi|^4d^3r .
\end{equation}
With $\int_0^\infty r^2e^{-4\alpha r}dr=2/(4\alpha)^3$ the integral is
\begin{equation}
\int|\psi|^4d^3r=4\pi\,\frac{\alpha^6}{\pi^2}\,\frac{2}{64\alpha^3}=\frac{\alpha^3}{8\pi}.
\end{equation}
So relaxation and contact attraction both grow as $\alpha^3$.

Q: A cube beats a square. Your energy falls without limit as $\alpha$ grows.

A: In a continuum it would. A crystal stops this, because a state built from one band cannot be squeezed into less than about one cell. A measure of the volume that a state occupies is its participation volume, $1/\int|\psi|^4d^3r=8\pi/\alpha^3$. I require it to be at least $\Omega_c$, which sets the largest inverse radius:
\begin{equation}
\alpha_c^3=\frac{8\pi}{\Omega_c},\qquad \lambda=\frac{\alpha}{\alpha_c},\qquad 0<\lambda\le1 .
\end{equation}
Collecting the terms gives
\begin{equation}
E(\lambda)=T\lambda^2-C\lambda-S\lambda^3,
\label{eq:energy}
\end{equation}
\begin{equation}
T=\frac{\alpha_c^2}{2m},\qquad C=\frac{\alpha_c}{\varepsilon},\qquad
S=U+R,\qquad U=\frac{W\alpha_c^3}{\pi}.
\end{equation}
The relaxation term is $R\,\Omega_c\alpha^3/(8\pi)=R\lambda^3$ by the definition of $\alpha_c$, with no factor left over.

Q: Do you trust the cubic law all the way to $\lambda=1$?

A: No. The quantity I used for the central occupation is $\Omega_c|\psi(0)|^2=\Omega_c\alpha^3/\pi=8\lambda^3$. A probability cannot exceed one, and at the cutoff this quantity is 8. The cubic law is therefore sound for wide states and an interpolation for tight ones. For the relaxation term its end value is that of an electron wholly in one cell, which has $\sum n_i^2=1$ and gains $R$. The exponential itself is less compact: at $\lambda=1$, centred in a cubic cell, it has only 0.69 of the electron in that cell and $\sum n_i^2=0.48$. The cubic energy is therefore a model that joins a wide orbit to a one-cell state, and its behaviour near $\lambda=1$ is not that of the exponential. The contact form is also an extrapolation near the cutoff, so $U$ is a model strength there and not the depth of a real well.

Q: Very well. Where are the stationary points?

A: Divide by $T$ and write $c=C/T$ and $s=S/T$, both positive. Then
\begin{equation}
\frac{E'(\lambda)}{T}=2\lambda-c-3s\lambda^2 .
\end{equation}
Setting this to zero gives $3s\lambda^2-2\lambda+c=0$, with the roots
\begin{equation}
\lambda_\mp=\frac{1\mp D}{3s},\qquad D=\sqrt{1-3sc}.
\label{eq:roots}
\end{equation}
They are real and distinct if $3sc<1$, and both are positive because $D<1$. The second derivative is $E''=2T(1-3s\lambda)$. At the roots $1-3s\lambda_\mp=\pm D$, so $E''=\pm2TD$. The smaller root is a minimum and the larger one a maximum.

Q: That is one minimum, not two.

A: The second one sits at the end of the allowed range. If the energy is still falling when $\lambda$ reaches one, the cutoff stops it there. The slope is not zero at that point, and the cutoff alone holds the state. The slope $E'$ is a downward parabola, positive between $\lambda_-$ and $\lambda_+$ and negative outside. To have the interior minimum inside the range and a negative slope at $\lambda=1$, the whole interval from $\lambda_-$ to $\lambda_+$ must lie below one. The condition is $\lambda_+<1$, or
\begin{equation}
1+D<3s .
\end{equation}
Since $D>0$, this needs $s>1/3$. Then $3s-1$ is positive, and $D<3s-1$ may be squared without changing its sense:
\begin{equation}
1-3sc<9s^2-6s+1 .
\end{equation}
Subtract one and divide by $-3s$, which reverses the inequality, to get $c>2-3s$. Together with $3sc<1$ this gives the condition for coexistence,
\begin{equation}
s>\frac13,\qquad 2-3s<c<\frac{1}{3s}.
\label{eq:window}
\end{equation}

Q: Could the two bounds on $c$ cross, so that nothing is left between them?

A: Their separation is
\begin{equation}
\frac1{3s}-(2-3s)=\frac{1-6s+9s^2}{3s}=\frac{(3s-1)^2}{3s}\ge0 .
\end{equation}
The region closes in a cusp at $s=1/3$, $c=1$. Since $s>1/3$ makes $1/(3s)<1$, coexistence also requires $C<T$.

Q: For $s<1/3$ there is also room between the bounds. Why is that not a second region?

A: There $c>2-3s$ gives $D<1-3s$ by the same squaring, and then $\lambda_-=(1-D)/(3s)>1$. Both stationary points lie beyond the cutoff. The energy falls all the way to $\lambda=1$, and there is one minimum, at the end.

Q: What do the boundaries mean physically?

A: Take $s>1/3$. Below the lower bound the short-range energy cannot yet pay for the last stage of compression, so the shallow state alone is a minimum. Above the upper bound the Coulomb attraction pulls the electron in to where the short-range term takes over. The barrier and the shallow minimum merge and vanish, and the deep one alone is left. At fixed $T$ and $C<T$ the window can be written for the short-range energy,
\begin{equation}
\frac{2T-C}{3}<S<\frac{T^2}{3C}.
\label{eq:swindow}
\end{equation}
The lower limit is $c>2-3s$ solved for $S$. It exceeds $T/3$ when $C<T$, so the condition $s>1/3$ adds nothing.

Q: Coexistence does not tell me which minimum is lower.

A: The difference $E(\lambda)-E(\lambda_-)$ is a cubic with leading coefficient $-S$. It vanishes at $\lambda_-$ together with its slope, so $\lambda_-$ is a double root:
\begin{equation}
E(\lambda)-E(\lambda_-)=-S(\lambda-\lambda_-)^2(\lambda-\lambda_3).
\end{equation}
On the right the coefficient of $\lambda^2$ is $S(2\lambda_-+\lambda_3)$, and on the left it is $T$. Hence $\lambda_3=1/s-2\lambda_-$. At $\lambda=1$ the right side is negative if $\lambda_3<1$. Inserting $\lambda_-$ and multiplying by $3s$ gives
\begin{equation}
3-2(1-D)<3s\quad\Longrightarrow\quad 2D<3s-1 .
\end{equation}
Both sides are positive in the coexistence region. Squaring gives $4-12sc<9s^2-6s+1$, which rearranges to
\begin{equation}
c>c_\times=\frac{1+2s-3s^2}{4s}=\frac{(1-s)(1+3s)}{4s}.
\label{eq:crossing}
\end{equation}
This curve lies inside the region, since $c_\times-(2-3s)=(3s-1)^2/(4s)$. That is three quarters of the separation between the bounds.

Q: Does a deep minimum always bind the electron?

A: It does not. It lies below the band edge if $E(1)=T-C-S<0$, or $c+s>1$. The shallow minimum is always below the edge in this model, because $E$ starts at zero and falls until $\lambda_-$. A deep state that is lower than the shallow one is therefore bound as well.

Q: I should like to see these inequalities confronted with the curve itself.

A: For 2972 random pairs with $0.02<s<1.6$ and $0.01<c<1.3$, the minima of $E$ were located on a grid of 4001 values of $\lambda$. Pairs too close to a boundary for the grid to decide had been left out. Both minima occurred for 544 pairs, and the deep one was lower for 394 of these. Every pair agreed with (\ref{eq:window}) and (\ref{eq:crossing}).

Q: Now give me numbers.

A: Take rough host values, loosely modelled on 4H-SiC with a mass at its light end, $m=0.30$ and $\varepsilon=10$, and a chosen cutoff volume of $176$ \AA$^3$, about that of an atom with two shells of neighbours and about twice the primitive cell. Then $\alpha_c=(8\pi/176)^{1/3}=0.5227$ \AA$^{-1}$, and in ordinary units $T=3.47$ eV and $C=0.753$ eV. I choose $U=0.05$ eV and $R=2.8$ eV, so $S=2.85$ eV. These strengths are not data for a known defect. The ratios are
\begin{equation}
c=\frac{0.7527}{3.47}=0.217,\qquad s=\frac{2.85}{3.47}=0.821 .
\end{equation}
The bounds on $c$ are $2-3s=-0.464$ and $1/(3s)=0.406$, so both minima exist. The crossing value is $c_\times=0.188$, so the deep one is lower. In terms of $S$, the window (\ref{eq:swindow}) runs from 2.06 to 5.33 eV, and the minima are level at 2.76 eV. The deep minimum depends strongly on the chosen cutoff volume. With a single primitive cell, about 83 \AA$^3$, and with $R$ and the contact strength $W$ unchanged, $S$ is 2.91 eV but the window starts only at 3.50 eV, so the deep minimum is absent.

Q: And where do the minima lie?

A: Here $D=\sqrt{1-3(0.8214)(0.2169)}=0.682$, and (\ref{eq:roots}) gives $\lambda_-=0.129$ and $\lambda_+=0.683$. The energies are
\begin{align}
E(\lambda_-)&=0.058-0.097-0.006=-0.045\ \text{eV},\\
E(\lambda_+)&=1.617-0.514-0.907=0.196\ \text{eV},\\
E(1)&=3.470-0.753-2.850=-0.133\ \text{eV}.
\end{align}
The shallow radius $1/\alpha$ is 14.8 \AA\ (1.48 nm) and the deep one is 1.9 \AA. The deep minimum belongs to the cubic model. If the relaxation is computed from the cell occupations of the exponential itself, the energy is still rising at the cutoff, where it reaches 1.32 eV, and there is no minimum at the end. Whether a deep minimum exists must therefore be tested without the trial form, as is done in the next section.

Q: The shallow state ought to be an ordinary hydrogenic donor. Is it?

A: Nearly. For $S=0$ the minimum is at $\lambda=c/2$ with energy $-C^2/(4T)=-m/(2\varepsilon^2)$, the effective-mass ground state. Here that is $-0.041$ eV. To first order in $S$ the correction is $-S(c/2)^3=-0.004$ eV, which accounts for most of the shift to $-0.045$ eV. For a neutral centre, $C\to0$, the shallow minimum moves out to $\lambda=0$ and becomes the free carrier. A barrier then separates a free electron from a trapped one if $s>2/3$.

\section{Which minima are real, and what they imply}

Q: Before I object to the whole construction, restate what you are carrying over.

A: The relaxed energy is $E(\lambda)=T\lambda^2-C\lambda-S\lambda^3$. Here $\lambda$ is the inverse radius of the trial state divided by its largest allowed value, and $T$, $C$ and $S$ are the kinetic, Coulomb and short-range energies at that cutoff. The short-range part is $S=U+R$, with $U$ a fixed attraction of the defect and $R$ the relaxation energy of the lattice around an electron held in one cell of volume $\Omega_c$. With $c=C/T$ and $s=S/T$, a shallow minimum at $\lambda_-$ and a deep one at $\lambda=1$ coexist if $s>1/3$ and $2-3s<c<1/(3s)$. The barrier between them is at $\lambda_+$. In the example $T=3.47$, $C=0.753$, $U=0.05$ and $R=2.8$ eV, with energies $-0.045$ eV (shallow), $0.196$ eV (barrier) and $-0.133$ eV (deep).

Q: Here is my objection. You put $U$ and $R$ into one coefficient, so the conditions cannot tell them apart. Suppose $R=0$. The electron then obeys a linear Schr\"odinger equation, and your upper minimum is just a feature of the curve you chose to walk along.

A: That is correct, and it limits what the conditions mean. Let $H$ be a fixed Hamiltonian with ground state $\psi_0$ at $E_0$ and an excited state $\psi_1$ at $E_1>E_0$. The stationary points of $\langle\psi|H|\psi\rangle$ at fixed norm are the eigenstates. Mix a little of the ground state into the excited one, $\psi=\cos\theta\,\psi_1+\sin\theta\,\psi_0$. The cross terms vanish because the states are orthogonal eigenstates, and
\begin{equation}
\langle\psi|H|\psi\rangle=E_1\cos^2\theta+E_0\sin^2\theta
=E_1-(E_1-E_0)\sin^2\theta .
\end{equation}
The energy falls at once, without a barrier. An excited eigenstate is therefore never a local minimum of a linear problem. The scaling curve hides this route, because an exponential of intermediate radius is not a mixture of a wide and a tight orbit.

Q: So for a fixed potential there is no shallow state at all once a deep one exists?

A: There can still be excited levels, including hydrogen-like ones, and an electron can spend time in them. What is missing is a second configuration protected by an energy barrier. Bistability needs an energy that depends on the density in a non-linear way, and relaxation supplies that.

Q: Show me that relaxation really changes the argument, and does not merely evade it.

A: Use real amplitudes $\psi_i$ on the cells, so that $n_i=\psi_i^2$. Let $H$ contain the kinetic energy and all fixed potentials. The relaxed energy is
\begin{equation}
\mathcal E[\psi]=\langle\psi|H|\psi\rangle-R\sum_i\psi_i^4 .
\end{equation}
Let $\phi$ be a stationary state, for instance the shallow one, and let $\chi$ be any normalized state orthogonal to it. Put $\psi=\cos\theta\,\phi+\sin\theta\,\chi$ and expand to second order in $\theta$. The two parts become
\begin{align}
\langle\psi|H|\psi\rangle&\simeq(1-\theta^2)\langle\phi|H|\phi\rangle
+2\theta\langle\chi|H|\phi\rangle+\theta^2\langle\chi|H|\chi\rangle,\\
\sum_i\psi_i^4&\simeq(1-2\theta^2)\sum_i\phi_i^4
+4\theta\sum_i\phi_i^3\chi_i+6\theta^2\sum_i\phi_i^2\chi_i^2 .
\end{align}
The first-order terms cancel because $\phi$ is stationary. Define the electron level in the relaxed lattice, $\mu=\langle\phi|H|\phi\rangle-2R\sum_i\phi_i^4$. The second-order terms then combine to
\begin{equation}
\mathcal E[\psi]-\mathcal E[\phi]\simeq
\theta^2\left[\langle\chi|H|\chi\rangle-\mu-6R\sum_i\phi_i^2\chi_i^2\right].
\label{eq:stability}
\end{equation}
The state $\phi$ is a local minimum if the bracket is positive for every $\chi$.

In a fixed potential an excited state is never a local minimum, so the two minima of the scaling curve can be a real bistability only if lattice relaxation makes the energy non-linear in the density. The stability condition for that case is now derived; it remains to interpret it, to test both minima without the trial form, and to see what they imply.
